# Why thermal electrons in gas mixtures never exceed Blanc's-law mobility: test program

```python
"""Zero-field electron mobility in a gas mixture never exceeds Blanc's value.
Result under test: 1/mu_mix >= sum_i x_i/mu_i, at fixed gas density and T.
Equality for elastic scattering: all momentum-transfer frequencies proportional.
mu = (e/m)<1/nu>, nu = sum_i x_i nu_i, u = energy/kT,
<g> = integral of g(u) 4 u^(3/2) exp(-u)/(3 sqrt(pi)) du.
x_i: mole fraction; nu_i: frequency in pure gas i at the total density.
Cross sections in the example are rough models of argon and water vapour.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import exp1, spherical_jn

rng = np.random.default_rng(12345)
e, m = sc.e, sc.m_e
T = 300.0
kT = sc.k * T
pressure = sc.torr
N = pressure / kT
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
v_atomic = sc.physical_constants["atomic unit of velocity"][0]
rate_unit = N * a0**2 * v_atomic
M_ar, M_w = 40 * sc.u, 18 * sc.u

# Quadrature in sqrt(u), where the frequencies are smooth.
nodes, gauss = np.polynomial.legendre.leggauss(600)
s_max = np.sqrt(45.0)
s = 0.5 * s_max * (nodes + 1)
U = s**2
W = 0.5 * s_max * gauss * 2 * s * 4 * U**1.5 * np.exp(-U) / (3 * np.sqrt(np.pi))
assert abs(W.sum() - 1) < 1e-10


def H(nu):
    return 1 / np.sum(W / nu)


def wave_number(u):
    return np.sqrt(2 * u * kT / hartree)


ALPHA, LENGTH, D3, F4, P3 = 11.0, -1.5, 69.0, -97.0, 8.7
DIPOLE = 0.73


def sigma_ar(u, length=LENGTH):
    """Momentum-transfer cross section in a0^2 from low-energy phase shifts."""
    k = wave_number(u)
    tan0 = (-length * k * (1 + 4 * ALPHA / 3 * k**2 * np.log(k))
            - np.pi * ALPHA / 3 * k**2 + D3 * k**3 + F4 * k**4)
    phases = [np.arctan(tan0), np.arctan(np.pi * ALPHA * k**2 / 15 - P3 * k**3)]
    for l in range(2, 7):
        phases.append(np.pi * ALPHA * k**2 / ((2*l + 3) * (2*l + 1) * (2*l - 1)))
    total = sum((l + 1) * np.sin(phases[l] - phases[l + 1])**2 for l in range(6))
    return 4 * np.pi * total / k**2


def sigma_w(u):
    return 8 * np.pi / 3 * DIPOLE**2 / wave_number(u)**2


def frequency(sigma, u):
    return rate_unit * sigma(u) * wave_number(u)


# Born dipole cross section from the Fourier transform and orientation average.
radial = quad(lambda r: spherical_jn(1, r), 0, 200, limit=500)[0]
orientation = quad(lambda c: c * c, -1, 1)[0] / 2
k_test = wave_number(1.0)
born = quad(lambda c: 2 * np.pi * (1 - c) * (2 * DIPOLE * radial)**2 * orientation
            / (2 * k_test**2 * (1 - c)), -1, 1)[0]
assert abs(born / sigma_w(1.0) - 1) < 0.015  # finite radial cutoff

# Monte Carlo: mobility as the time integral of velocity correlation (m=kT=e=1).
count = 600000
u_mc = rng.gamma(1.5, 1.0, count)
speed = np.sqrt(2 * u_mc)
direction = rng.uniform(-1, 1, count)
v_start = speed * direction
path = np.zeros(count)
total1, total2 = 0.5 * np.sqrt(u_mc), 0.5 * 2 / np.sqrt(u_mc)
skew1, skew2 = 0.9, -0.6
for flight in range(10):
    path += speed * direction * rng.exponential(1 / (total1 + total2))
    skew = np.where(rng.random(count) < total1 / (total1 + total2), skew1, skew2)
    c = (-1 + np.sqrt((1 - skew)**2 + 4 * skew * rng.random(count))) / skew
    c = np.clip(c, -1, 1)
    direction = (c * direction + np.sqrt(1 - c**2)
                 * np.sqrt(np.maximum(0, 1 - direction**2))
                 * np.cos(2 * np.pi * rng.random(count)))
    direction = np.clip(direction, -1, 1)
sample = v_start * path
mc_mu, mc_error = sample.mean(), sample.std() / np.sqrt(count)
mc_formula = 1 / H(0.5 * s * (1 - skew1 / 3) + 0.5 * 2 / s * (1 - skew2 / 3))
assert mc_error / mc_mu < 0.01
assert abs(mc_mu - mc_formula) < 4 * mc_error


def deficit_identity(x, nus):
    """Return H(mix), its Blanc value and the sum of weighted squares."""
    mix = np.dot(x, nus)
    phi = H(mix) / mix
    blanc = sum(xi * H(ni) for xi, ni in zip(x, nus))
    squares = sum(xi * np.sum(W * ni * (phi - H(ni) / ni)**2)
                  for xi, ni in zip(x, nus))
    return H(mix), blanc, squares


smallest_ratio = 1.0
for trial in range(1000):
    x = rng.dirichlet(np.ones(3))
    coeff = rng.normal(size=(3, 4))
    nus = np.array([np.exp(q[0] + q[1] * np.sin(s) + q[2] * np.cos(2 * s)
                           + q[3] * np.log(s) / 2) for q in coeff])
    h_mix, h_blanc, squares = deficit_identity(x, nus)
    assert h_mix >= h_blanc * (1 - 1e-11)
    assert abs(h_mix - h_blanc - squares) < 1e-9 * h_mix
    smallest_ratio = min(smallest_ratio, h_blanc / h_mix)
shape = np.exp(np.sin(2 * s)) * s
h_mix, h_blanc, squares = deficit_identity(
    np.array([0.2, 0.3, 0.5]), np.array([shape, 4 * shape, 0.1 * shape]))
assert abs(h_mix / h_blanc - 1) < 1e-11


# Hard-sphere plus dipole-like frequency: closed expression against quadrature.
def closed_ratio(c):
    return (1 + c / 2) * (1 - c + c**2 * np.exp(c) * exp1(c))


for c in (0.1, 1.0, 5.0):
    h_mix, h_blanc, squares = deficit_identity(np.array([0.5, 0.5]),
                                               np.array([s, c / s]))
    assert abs(h_blanc / h_mix - closed_ratio(c)) < 1e-7
closed_best = minimize_scalar(lambda q: closed_ratio(np.exp(q)),
                              bounds=(-4, 3), method="bounded")

# Worked example.
nu_ar, nu_w = frequency(sigma_ar, U), frequency(sigma_w, U)
to_cm2 = 1e4 * e / m


def mixture(x, nu1=nu_ar, nu2=nu_w):
    mu = to_cm2 / H((1 - x) * nu1 + x * nu2)
    blanc = to_cm2 / ((1 - x) * H(nu1) + x * H(nu2))
    return mu, blanc


x_main = 0.003
mu_ar, mu_w = to_cm2 / H(nu_ar), to_cm2 / H(nu_w)
mu_mix, mu_blanc = mixture(x_main)
h_mix, h_blanc, squares = deficit_identity(np.array([1 - x_main, x_main]),
                                           np.array([nu_ar, nu_w]))
assert mu_mix < mu_blanc
assert abs(h_mix - h_blanc - squares) < 1e-9 * h_mix
x_inferred = (1 / mu_mix - 1 / mu_ar) / (1 / mu_w - 1 / mu_ar)
worst = minimize_scalar(lambda q: mixture(10**q)[0] / mixture(10**q)[1],
                        bounds=(-6, -0.3), method="bounded")
phi_ar = H(nu_ar) / nu_ar
slope = np.sum(W * nu_w * phi_ar**2) - H(nu_ar)
step = 1e-7
slope_fd = (H((1 - step) * nu_ar + step * nu_w) - H(nu_ar)) / step
assert abs(slope_fd / slope - 1) < 2e-3
slope_blanc = H(nu_w) - H(nu_ar)
assert slope > slope_blanc


# Rotational exchange: symmetric collision matrix on a 1 meV energy grid.
def matrix_mobility(x, quantum):
    size = 700
    u = (np.arange(size) + 0.5) * 1e-3 * e / kT
    k = wave_number(u)
    matrix = np.diag((1 - x) * k * sigma_ar(u) * k)
    gap = quantum * 1e-3 * e / kT
    lo = np.arange(size - quantum)
    hi = lo + quantum
    ka, kb = k[lo], k[hi]
    log_term = np.log((ka + kb) / (kb - ka))
    strength = x * 8 * np.pi / 3 * DIPOLE**2 / (1 + np.exp(-gap))
    matrix[lo, lo] += strength * np.exp(-gap) * log_term
    matrix[hi, hi] += strength * log_term
    cross = (strength * np.exp(-gap / 2)
             * ((ka**2 + kb**2) * log_term / (2 * ka * kb) - 1))
    matrix[lo, hi] -= cross
    matrix[hi, lo] -= cross
    source = k**2 * np.exp(-u / 2)
    response = source @ np.linalg.solve(matrix, source)
    return to_cm2 * response / np.sum(k**3 * np.exp(-u)) / rate_unit


for x in (x_main, 1.0):
    assert abs(matrix_mobility(x, 2) / mixture(x)[0] - 1) < 0.01
quantum = 15
rot_ar, rot_w = matrix_mobility(0.0, quantum), matrix_mobility(1.0, quantum)
for x in (1e-4, 1e-3, x_main, 0.03, 0.3):
    rot_blanc_x = 1 / ((1 - x) / rot_ar + x / rot_w)
    assert matrix_mobility(x, quantum) < rot_blanc_x
rot_mix = matrix_mobility(x_main, quantum)
rot_blanc = 1 / ((1 - x_main) / rot_ar + x_main / rot_w)


# Finite field with elastic energy exchange only.
def field_mobility(u, x, nus, masses, reduced_field):
    nu = np.dot(x, nus)
    exchange = sum(xi * m / mass * ni for xi, mass, ni in zip(x, masses, nus))
    heating = (e * reduced_field * 1e-21 * N)**2 / (3 * m * nu * exchange * kT)
    log_f = -cumulative_trapezoid(1 / (1 + heating), u, initial=0)
    f = np.exp(log_f)
    top = trapezoid(u**1.5 / nu * f / (1 + heating), u)
    return to_cm2 * 2 / 3 * top / trapezoid(np.sqrt(u) * f, u)


def equal_sphere_ratio(reduced_field, u_max):
    u = np.linspace(1e-4, np.sqrt(u_max), 20000)**2
    nu = N * 5e-20 * np.sqrt(2 * u * kT / m)
    nus, masses = np.array([nu, nu]), [4 * sc.u, 40 * sc.u]
    light = field_mobility(u, [1, 0], nus, masses, reduced_field)
    heavy = field_mobility(u, [0, 1], nus, masses, reduced_field)
    both = field_mobility(u, [0.5, 0.5], nus, masses, reduced_field)
    return both * (0.5 / light + 0.5 / heavy)


ratio_zero = equal_sphere_ratio(1e-6, 45)
ratio_field = equal_sphere_ratio(0.1, 200)
ratio_strong = equal_sphere_ratio(10.0, 12000)
inverse_masses = np.array([1 / 4, 1 / 40])
ratio_law = inverse_masses.mean()**0.25 * np.mean(inverse_masses**-0.25)
assert abs(ratio_zero - 1) < 1e-6
assert ratio_field > 1.01
assert abs(ratio_strong / ratio_law - 1) < 0.01

u_field = np.linspace(1e-4, s_max, 6000)**2
nus_field = np.array([frequency(sigma_ar, u_field), frequency(sigma_w, u_field)])


def one_percent_field(x):
    fractions = [1 - x, x]
    base = field_mobility(u_field, fractions, nus_field, [M_ar, M_w], 0.0)
    assert abs(base / mixture(x)[0] - 1) < 1e-3
    field = 1e-6
    while field < 1:
        value = field_mobility(u_field, fractions, nus_field, [M_ar, M_w], field)
        if abs(value / base - 1) >= 0.01:
            return field
        field *= 1.03
    raise AssertionError("no heating threshold found")


field_ar, field_mix = one_percent_field(0.0), one_percent_field(x_main)

# Other neglected effects.
n_e = 1e14
coulomb_length = e**2 / (4 * np.pi * sc.epsilon_0)
debye = np.sqrt(sc.epsilon_0 * kT / (n_e * e**2))
coulomb_log = np.log(debye / (coulomb_length / (3 * kT)))
nu_coulomb = (4 * np.sqrt(2 * np.pi) / 3 * n_e * coulomb_length**2 * coulomb_log
              / (np.sqrt(m) * kT**1.5))
sigma_mix = ((1 - x_main) * sigma_ar(U) + x_main * sigma_w(U)) * a0**2
sigma_mix_kT = ((1 - x_main) * sigma_ar(1.0) + x_main * sigma_w(1.0)) * a0**2
multiple = N * sigma_mix_kT * a0 / wave_number(1.0)
longest_path = 1 / (N * sigma_mix[U < 15].min())
u_scan = np.linspace(0.5, 30, 3000)
i_min = np.argmin(sigma_ar(u_scan))

print(f"Temperature: {T:.0f} K; pressure: {pressure/sc.torr:.0f} Torr")
print(f"Thermal energy kT: {1e3*kT/e:.2f} meV; gas density: {N*1e-6:.3e} cm^-3")
print(f"Ar model: polarizability {ALPHA:.0f} a0^3, scattering length {LENGTH} a0")
print(f"Ar s-wave terms: cubic {D3:.0f} a0^3, quartic {F4:.0f} a0^4")
print(f"Ar p-wave cubic term: {P3} a0^3; water dipole: {DIPOLE} e a0")
print(f"Ar cross section at kT: {sigma_ar(1.0)*a0**2*1e4:.3e} cm^2")
print(f"Ar minimum: {sigma_ar(u_scan[i_min])*a0**2*1e4:.2e} cm^2"
      f" at {u_scan[i_min]*kT/e:.3f} eV")
print(f"Water cross section at kT: {sigma_w(1.0)*a0**2*1e4:.3e} cm^2")
print(f"Pure Ar mobility: {mu_ar:.4e} cm^2/Vs")
print(f"Pure water-vapour mobility: {mu_w:.4e} cm^2/Vs")
print(f"Main water fraction: {100*x_main:.2f} %")
print(f"Mixture mobility: {mu_mix:.4e} cm^2/Vs")
print(f"Blanc mobility: {mu_blanc:.4e} cm^2/Vs")
print(f"Mixture/Blanc ratio: {mu_mix/mu_blanc:.4f}")
print(f"H of pure Ar, pure water: {H(nu_ar):.4e}, {H(nu_w):.4e} s^-1")
print(f"H of mixture, Blanc H: {h_mix:.4e}, {h_blanc:.4e} s^-1")
print(f"Sum of squares (identity): {squares:.4e} s^-1")
print(f"Water fraction inferred by Blanc: {100*x_inferred:.3f} %")
for x in (1e-4, 1e-3, 1e-2, 1e-1):
    mu, blanc = mixture(x)
    print(f"Water {100*x:.2f} %: mu {mu:.3e}, Blanc {blanc:.3e} cm^2/Vs,"
          f" ratio {mu/blanc:.4f}")
print(f"Lowest ratio: {worst.fun:.4f} at water fraction {100*10**worst.x:.3f} %")
print(f"Dilute slope of H, true: {slope:.4e} s^-1; Blanc: {slope_blanc:.4e} s^-1")
print(f"Dilute slope, true/Blanc: {slope/slope_blanc:.3f}")
print(f"Closed case at c=1, ratio: {closed_ratio(1.0):.4f}")
print(f"Closed case lowest ratio: {closed_best.fun:.4f}"
      f" at c={np.exp(closed_best.x):.3f}")
print(f"Monte Carlo mobility (reduced): {mc_mu:.4f} +/- {mc_error:.4f}")
print(f"Formula for Monte Carlo case (reduced): {mc_formula:.4f}")
print(f"Random mixtures: 1000; lowest mixture/Blanc ratio {smallest_ratio:.4f}")
print(f"Rotational quantum used: {quantum} meV")
print(f"With rotation, pure water mobility: {rot_w:.3e} cm^2/Vs")
print(f"With rotation, mixture: {rot_mix:.3e}, Blanc: {rot_blanc:.3e} cm^2/Vs")
print(f"With rotation, mixture/Blanc ratio: {rot_mix/rot_blanc:.3f}")
for scale in (0.7, 1.3):
    mu, blanc = mixture(x_main, nu2=scale * nu_w)
    print(f"Water cross section x {scale}: mu {mu:.3e} cm^2/Vs,"
          f" ratio {mu/blanc:.3f}")
for length in (-1.4, -1.6):
    nu_alt = rate_unit * sigma_ar(U, length) * wave_number(U)
    mu, blanc = mixture(x_main, nu1=nu_alt)
    print(f"Ar scattering length {length} a0: mu {mu:.3e} cm^2/Vs,"
          f" ratio {mu/blanc:.3f}")
print(f"Field for 1 % mobility change, pure Ar: {field_ar:.2e} Td")
print(f"Same, mixture with elastic cooling only: {field_mix:.2e} Td")
print(f"Same fields: {field_ar*1e-21*N*1e-2:.2e}, "
      f"{field_mix*1e-21*N*1e-2:.2e} V/cm")
print(f"Equal spheres, masses 4 and 40 u, 0.1 Td: ratio {ratio_field:.4f}")
print(f"Equal spheres at 10 Td: ratio {ratio_strong:.4f}; law {ratio_law:.4f}")
print(f"Coulomb/gas frequency at {n_e*1e-6:.0e} cm^-3: {nu_coulomb/h_mix:.2e}")
print(f"Recoil parameter m/M for Ar: {m/M_ar:.2e}; water: {m/M_w:.2e}")
print(f"Multiple-scattering parameter at kT: {multiple:.2e}")
print(f"Longest mean free path below 15 kT: {100*longest_path:.2f} cm")
print("PASS")
```

It prints:

```
Temperature: 300 K; pressure: 1 Torr
Thermal energy kT: 25.85 meV; gas density: 3.219e+16 cm^-3
Ar model: polarizability 11 a0^3, scattering length -1.5 a0
Ar s-wave terms: cubic 69 a0^3, quartic -97 a0^4
Ar p-wave cubic term: 8.7 a0^3; water dipole: 0.73 e a0
Ar cross section at kT: 2.919e-16 cm^2
Ar minimum: 9.17e-18 cm^2 at 0.258 eV
Water cross section at kT: 6.580e-14 cm^2
Pure Ar mobility: 3.2262e+07 cm^2/Vs
Pure water-vapour mobility: 1.3102e+05 cm^2/Vs
Main water fraction: 0.30 %
Mixture mobility: 1.8133e+07 cm^2/Vs
Blanc mobility: 1.8587e+07 cm^2/Vs
Mixture/Blanc ratio: 0.9755
H of pure Ar, pure water: 5.4517e+07, 1.3424e+10 s^-1
H of mixture, Blanc H: 9.6996e+07, 9.4625e+07 s^-1
Sum of squares (identity): 2.3716e+06 s^-1
Water fraction inferred by Blanc: 0.318 %
Water 0.01 %: mu 3.139e+07, Blanc 3.149e+07 cm^2/Vs, ratio 0.9968
Water 0.10 %: mu 2.543e+07, Blanc 2.591e+07 cm^2/Vs, ratio 0.9815
Water 1.00 %: mu 9.178e+06, Blanc 9.345e+06 cm^2/Vs, ratio 0.9821
Water 10.00 %: mu 1.261e+06, Blanc 1.264e+06 cm^2/Vs, ratio 0.9972
Lowest ratio: 0.9755 at water fraction 0.308 %
Dilute slope of H, true: 1.5293e+10 s^-1; Blanc: 1.3369e+10 s^-1
Dilute slope, true/Blanc: 1.144
Closed case at c=1, ratio: 0.8945
Closed case lowest ratio: 0.8899 at c=1.641
Monte Carlo mobility (reduced): 0.7114 +/- 0.0053
Formula for Monte Carlo case (reduced): 0.7128
Random mixtures: 1000; lowest mixture/Blanc ratio 0.3673
Rotational quantum used: 15 meV
With rotation, pure water mobility: 1.380e+05 cm^2/Vs
With rotation, mixture: 1.835e+07, Blanc: 1.900e+07 cm^2/Vs
With rotation, mixture/Blanc ratio: 0.966
Water cross section x 0.7: mu 2.080e+07 cm^2/Vs, ratio 0.976
Water cross section x 1.3: mu 1.608e+07 cm^2/Vs, ratio 0.976
Ar scattering length -1.4 a0: mu 2.108e+07 cm^2/Vs, ratio 0.975
Ar scattering length -1.6 a0: mu 1.558e+07 cm^2/Vs, ratio 0.978
Field for 1 % mobility change, pure Ar: 3.00e-04 Td
Same, mixture with elastic cooling only: 9.80e-04 Td
Same fields: 9.67e-05, 3.15e-04 V/cm
Equal spheres, masses 4 and 40 u, 0.1 Td: ratio 1.1711
Equal spheres at 10 Td: ratio 1.1960; law 1.1963
Coulomb/gas frequency at 1e+08 cm^-3: 6.32e-03
Recoil parameter m/M for Ar: 1.37e-05; water: 3.05e-05
Multiple-scattering parameter at kT: 1.91e-06
Longest mean free path below 15 kT: 1.12 cm
PASS
```
